Dear Mira,

Your transport tube carries OH from the remote plasma to the oxidation chamber, and H₂ mixed into the N₂ stream removes it by OH + H₂ → H₂O + H. You obtain a rate from the decay of OH along the tube. My question is this: **if you change one condition, which way does that rate move, and by how much?** The four candidates are half the flow speed, twice the pressure, twice the H₂ density and a wall that takes up OH twice as readily.

## The relation behind the answer

Let $z$ run downstream, and let $c(z)$ be the OH number density. I take a steady state, a uniform gas speed $v$, a flat concentration profile across the tube, H₂ in large excess, and no other gas-phase source or sink of OH. The OH flux is $J = vc - Dc'$, with $D$ the diffusion coefficient. With a total first-order loss constant $k$, the balance $J' = -kc$ reads

$$D c'' - v c' - k c = 0 .$$

Inserting $c \propto e^{-\lambda z}$ gives $D\lambda^2 + v\lambda = k$. One root is positive and one negative. In a long tube with its OH source upstream, the density must decay downstream, so $\lambda$ is the positive root. Your observed constant is defined by $k_{\rm obs} = -v\,d\ln c/dz = v\lambda$, and therefore

$$k = k_{\rm obs}\left(1 + \frac{k_{\rm obs} D}{v^2}\right). \qquad (1)$$

The same statement can be written $k = \lambda\,(v + D\lambda)$. Diffusion down the gradient helps OH along, so it travels at $v + D\lambda$ instead of $v$. Dividing distance by $v$ overstates its time in the tube, and $k_{\rm obs}$ comes out below $k$.

To predict a response we need (1) solved for $k_{\rm obs}$:

$$k_{\rm obs} = \frac{2k}{1+\sqrt{1+4s}}, \qquad s = \frac{kD}{v^2}. \qquad (2)$$

The loss constant has two parts, $k = k_{\rm II}[{\rm H_2}] + k_w$. A Maxwellian gas of mean speed $\bar c = \sqrt{8k_BT/(\pi m)}$ strikes unit wall area at the rate $c\bar c/4$. A small fraction $\gamma$ of these hits removes OH, and a tube of radius $r$ has wall area $2/r$ per unit volume. Hence $k_w = \gamma\bar c/(2r)$.

## Your tube as a model

The conditions are 400 K, 10 m/s, 130 Pa, $r$ = 1.25 cm and [H₂] = 3 × 10¹⁵ cm⁻³. I assume $k_{\rm II}$ = 4 × 10⁻¹⁴ cm³/s, $D$ = 300 cm²/s and $\gamma$ = 0.001, so the numbers below belong to this model. With an OH mass of 17 amu, $\bar c$ is 706 m/s and $k_w$ is 28.2 s⁻¹. The total is $k$ = 148 s⁻¹, which gives $s$ = 0.0445. Equation (2) then yields $k_{\rm obs}$ = 142 s⁻¹.

## First by reasoning

For small $s$, equation (2) gives $k_{\rm obs} \approx k(1-s)$. If a change takes $k, s$ to $k', s'$, the relative change of $k_{\rm obs}$ is, to first order in $s$ and $s'$, about

$$\frac{k'}{k}\,\bigl[1-(s'-s)\bigr] - 1. \qquad (3)$$

**Half the flow speed.** The chemistry and the wall are untouched, so $k$ stays put. But $s$ goes as $1/v^2$ and quadruples. The observed constant must fall, by about $3s$. The slope $\lambda$ on your logarithmic plot nevertheless rises, because $\lambda(v+D\lambda)$ has to keep its value at a smaller $v$. It rises by less than a factor of two, since $\lambda = k_{\rm obs}/v$ and $k_{\rm obs}$ has dropped.

**Twice the pressure.** Add N₂ while holding $v$, $T$ and the number density of H₂. I take $D$ as inversely proportional to pressure and independent of the H₂ fraction, and $k_{\rm II}$ and $\gamma$ as independent of pressure. Then $s$ halves, and $k_{\rm obs}$ rises by about $s/2$. It cannot rise past $k$.

**Twice the H₂.** Here $k$ itself grows, but it does not double, because the wall term stays the same. The observed constant grows by a smaller factor than $k$, because $s$ grows too.

**Twice the wall uptake.** This acts in the same direction as more H₂. In our model the effect is weaker, since the wall is the smaller of the two losses.

## Then by calculation

The estimates come from (3) and the calculated changes from (2).

| Change | $k$ / s⁻¹ | $k_{\rm obs}$ / s⁻¹ | Estimated change / % | Calculated change / % |
|---|---|---|---|---|
| none | 148 | 142 | 0 | 0 |
| half $v$ | 148 | 128 | −13.3 | −9.66 |
| twice the pressure | 148 | 145 | 2.22 | 2.04 |
| twice [H₂] | 268 | 250 | 74.4 | 75.5 |
| twice $\gamma$ | 176 | 168 | 18.0 | 18.2 |

All four signs agree. For the slower flow the estimate exaggerates the fall. The next term in the expansion of $k_{\rm obs}/k$ is $+2s^2$; it opposes the first-order term and grows sixteenfold when $v$ is halved. The slope $\lambda$ rises by a factor of 1.81.

## Does subtracting the wall run help?

Suppose you repeat each run without H₂, at the same $v$, $D$ and $\gamma$, and find an observed constant $k_0$. Equation (1) applies to that run as well, with $k_w$ on the left. Subtracting the two relations gives

$$k_{\rm II}[{\rm H_2}] = (k_{\rm obs}-k_0)\left[1+\frac{(k_{\rm obs}+k_0)D}{v^2}\right].$$

The uncorrected result $k_{\rm app} = (k_{\rm obs}-k_0)/[{\rm H_2}]$ is therefore too small, and the wall loss still sits inside the bracket after the subtraction. By (2), each term $k_{\rm obs}D/v^2$ equals $(\sqrt{1+4s}-1)/2$, which increases with $s$; the same holds for $k_0$ with $k_w$ in place of $k$. This fixes the signs:

| Change | $k_{\rm app}/k_{\rm II}$ |
|---|---|
| none | 0.951 |
| half $v$ | 0.843 |
| twice the pressure | 0.975 |
| twice [H₂] | 0.923 |
| twice $\gamma$ | 0.937 |

The last row is the one to watch. A more reactive wall raises $k_{\rm obs}$, yet it lowers the uncorrected bimolecular constant, even though you subtracted a wall run taken on that same wall. The remedy is to correct both runs with (1) first and to subtract afterwards.

The change of flow speed also offers a way to find $D$. Let $k_1$ and $k_2$ be the observed constants at speeds $v_1$ and $v_2$, with everything else held. Both must lead to the same $k$, so

$$D = \frac{k_1-k_2}{k_2^2/v_2^2 - k_1^2/v_1^2}.$$

With the model's two values of $k_{\rm obs}$, at full and at half speed, this returns the 300 cm²/s that went in.

Yours,
Jonas